**Null-collision free flights: exact survival and the bias of a small total rate**

Candidate collisions arrive at a constant rate G and are accepted with probability min(1, Γ/G), where Γ is the energy-dependent scattering rate. The resulting survival probability is exp[−∫min(Γ, G)dt], which is the true one if G ≥ Γ along the path. The program asserts that the closed-form polar-phonon rates agree with a golden-rule integral and that the derived upper bound holds over an energy scan. It also asserts that sampled flight times follow the integrated law, for a start at rest and for a start against the force. For rough GaN parameters at 300 K and 0.05 MV/cm, the mean flight from rest is 93.5 fs with a valid G and 116.5 fs with a quarter of the proved bound. In the many-electron run, that undersized G raises the mean energy between 1 and 2 ps from 0.072 eV to about 2.7 eV, an artificial runaway. A separate short-time-step simulation with the rate capped at G agrees within the asserted tolerance of four standard errors plus one percent.

## Numerical check

```python
"""
Null-collision free flights for an electron with an energy-dependent rate.

Result under test: candidates at constant rate G, accepted with probability
min(1, Gamma/G), give the survival probability exp(-integral of min(Gamma, G)).
This is the true survival exp(-integral of Gamma) only if G >= Gamma on the path.

Symbols (atomic units inside the program):
  Gamma  total polar-optical-phonon scattering rate, a function of energy
  G      constant total rate chosen for the candidates
  par, perp  wave-vector components along and across the force
  occ    phonon occupation number; OMEGA phonon energy; FORCE force on electron
Example: GaN-like conduction band, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
TIME_FS = const.physical_constants["atomic unit of time"][0] * 1e15
FIELD_MVCM = const.physical_constants["atomic unit of electric field"][0] * 1e-8
BOHR_M = const.physical_constants["Bohr radius"][0]
VELOCITY_CMS = const.physical_constants["atomic unit of velocity"][0] * 100
HARTREE_J = const.physical_constants["Hartree energy"][0]
KB = const.k / HARTREE_J
PER_PS = 1000 / TIME_FS          # atomic rate -> 1/ps

# Rough typical inputs
MASS, EPS_INF, EPS_STATIC = 0.20, 5.35, 8.9
OMEGA_EV, TEMPERATURE, FIELD = 0.092, 300.0, 0.05
GAP_EV, DOPING_CM3 = 3.4, 1e16
OMEGA = OMEGA_EV / HARTREE_EV
FORCE = FIELD / FIELD_MVCM
KAPPA = 1 / EPS_INF - 1 / EPS_STATIC
K_OMEGA = np.sqrt(2 * MASS * OMEGA)
rng = np.random.default_rng(20240517)


def occupation(temperature):
    return 1 / np.expm1(OMEGA / (KB * temperature))


def polar_rates(energy, occ, mass=MASS):
    """Emission and absorption rates in closed form."""
    y = np.maximum(np.sqrt(np.asarray(energy) / OMEGA), 1e-12)
    scale = 2 * KAPPA * np.sqrt(mass / (2 * OMEGA)) * OMEGA
    emission = scale * (occ + 1) * np.arccosh(np.maximum(y, 1)) / y
    absorption = scale * occ * np.arcsinh(y) / y
    return emission, absorption


def total_polar(energy, occ, mass=MASS):
    emission, absorption = polar_rates(energy, occ, mass)
    return emission + absorption


U_STAR = brentq(lambda u: 1 / np.tanh(u) - u, 1.0, 1.5)


def proved_bound(occ):
    scale = 2 * KAPPA * np.sqrt(MASS / (2 * OMEGA)) * OMEGA
    return scale * ((occ + 1) / np.sinh(U_STAR) + occ)


OCC = occupation(TEMPERATURE)
BOUND = proved_bound(OCC)

# --- Closed-form rates against a golden-rule integral with a smeared delta ---
nodes, weights = np.polynomial.legendre.leggauss(200)


def golden_rule(energy, energy_change, phonon_factor):
    width = 0.01 * OMEGA
    final = energy + energy_change + np.linspace(-8, 8, 801) * width
    delta = np.exp(-((final - energy - energy_change) / width) ** 2 / 2)
    delta /= width * np.sqrt(2 * np.pi)
    k_in, k_out = np.sqrt(2 * MASS * energy), np.sqrt(2 * MASS * final)
    q2 = (k_in**2 + k_out[:, None]**2
          - 2 * k_in * k_out[:, None] * nodes[None, :])
    matrix2 = 2 * np.pi * OMEGA * KAPPA / q2
    angular = 2 * np.pi * (matrix2 @ weights)
    states = MASS * k_out / (2 * np.pi) ** 3
    return 2 * np.pi * phonon_factor * trapezoid(states * angular * delta, final)


for multiple in (2.0, 3.0, 6.0):
    direct = golden_rule(multiple * OMEGA, -OMEGA, OCC + 1)
    assert abs(direct / polar_rates(multiple * OMEGA, OCC)[0] - 1) < 1e-3
for multiple in (0.3, 1.0, 4.0):
    direct = golden_rule(multiple * OMEGA, OMEGA, OCC)
    assert abs(direct / polar_rates(multiple * OMEGA, OCC)[1] - 1) < 1e-3

# --- The proved bound against a scan over energy ---
scan = np.geomspace(1e-4, 1e4, 200001) * OMEGA
scan_rate = total_polar(scan, OCC)
assert 0.95 * BOUND < scan_rate.max() <= BOUND


def scatter(par, perp, occ, generator):
    """Choose emission or absorption, then an angle with density 1/q^2."""
    k_in = np.maximum(np.hypot(par, perp), 1e-12)
    emission, absorption = polar_rates(k_in**2 / (2 * MASS), occ)
    emits = generator.random(k_in.size) * (emission + absorption) < emission
    k_out2 = k_in**2 + np.where(emits, -1, 1) * 2 * MASS * OMEGA
    k_out = np.sqrt(np.maximum(k_out2, 1e-16))
    a = (k_in**2 + k_out**2) / (2 * k_in * k_out)
    ratio = (k_in + k_out) ** 2 / (k_in - k_out) ** 2
    cosine = a - (a - 1) * ratio ** generator.random(k_in.size)
    cosine = np.clip(cosine, -1, 1)
    sine = np.sqrt(1 - cosine**2)
    azimuth = 2 * np.pi * generator.random(k_in.size)
    new_par = k_out * (cosine * par / k_in + sine * perp / k_in * np.cos(azimuth))
    new_perp = np.sqrt(np.maximum(k_out**2 - new_par**2, 0))
    return new_par, new_perp


# --- Angular sampling against quadrature ---
k_test = np.sqrt(3) * K_OMEGA
sample_par, sample_perp = scatter(np.full(100000, k_test), np.zeros(100000), OCC, rng)
sample_k = np.hypot(sample_par, sample_perp)
emitted = sample_k < k_test
cosines = sample_par[emitted] / sample_k[emitted]
k_after = np.sqrt(2) * K_OMEGA


def inverse_q2(c):
    return 1 / (k_test**2 + k_after**2 - 2 * k_test * k_after * c)


mean_cos = quad(lambda c: c * inverse_q2(c), -1, 1)[0] / quad(inverse_q2, -1, 1)[0]
assert abs(cosines.mean() - mean_cos) < 4 * cosines.std() / np.sqrt(cosines.size)

# --- Single flights: deterministic integration of the rate along the path ---
times = np.linspace(0, 3000 / TIME_FS, 60001)


def path_rate(t, par0=0.0, perp0=0.0, occ=OCC, mass=MASS):
    return total_polar(((par0 + FORCE * t) ** 2 + perp0**2) / (2 * mass), occ, mass)


def integrated(rate):
    return cumulative_trapezoid(rate, times, initial=0)


def mean_flight(rate):
    return trapezoid(np.exp(-integrated(rate)), times)


def null_flights(par0, perp0, total_rate, number):
    """Flight times and candidate counts from the null-collision algorithm."""
    flight, count = np.zeros(number), np.zeros(number)
    active = np.arange(number)
    while active.size:
        flight[active] += rng.exponential(1 / total_rate, active.size)
        count[active] += 1
        rate = path_rate(flight[active], par0, perp0)
        accepted = rng.random(active.size) < rate / total_rate
        active = active[~accepted]
    return flight, count


def distribution_distance(flight, hazard):
    ordered = np.sort(flight)
    cdf = 1 - np.exp(-np.interp(ordered, times, hazard))
    rank = np.arange(1, ordered.size + 1) / ordered.size
    return max(np.max(rank - cdf), np.max(cdf - rank + 1 / ordered.size))


NUMBER = 100000
KS_LIMIT = 2.2 / np.sqrt(NUMBER)     # chance of exceeding it is about 1e-4
true_rate = path_rate(times)
true_hazard = integrated(true_rate)
threshold_time = K_OMEGA / FORCE
check_time = 140 / TIME_FS
fine = (quad(path_rate, 0, threshold_time)[0]
        + quad(path_rate, threshold_time, check_time)[0])
assert abs(np.interp(check_time, times, true_hazard) / fine - 1) < 1e-3

flight_rows, samples, capped_hazards = [], {}, {}
for fraction in (2.0, 1.0, 0.5, 0.25):
    total_rate = fraction * BOUND
    capped = np.minimum(true_rate, total_rate)
    hazard = integrated(capped)
    flight, count = null_flights(0.0, 0.0, total_rate, NUMBER)
    distance = distribution_distance(flight, hazard)
    assert distance < KS_LIMIT
    true_distance = distribution_distance(flight, true_hazard)
    assert (true_distance < KS_LIMIT) if fraction >= 1 else (true_distance > 5 * KS_LIMIT)
    expected = mean_flight(capped)
    assert abs(flight.mean() - expected) < 4 * flight.std() / np.sqrt(NUMBER)
    assert abs(count.mean() - total_rate * expected) < 4 * count.std() / np.sqrt(NUMBER)
    used = np.interp(flight, times, true_hazard)
    excess = np.maximum(true_rate - total_rate, 0)
    diagnostic = 1 + trapezoid(excess * np.exp(-hazard), times)
    assert abs(used.mean() - diagnostic) < 4 * used.std() / np.sqrt(NUMBER)
    flight_rows.append((fraction, expected * TIME_FS, flight.mean() * TIME_FS,
                        count.mean(), used.mean()))
    samples[fraction], capped_hazards[fraction] = flight, hazard

# Before the path enters the undersized region there is no bias
early = 80 / TIME_FS
early_exact = np.exp(-np.interp(early, times, true_hazard))
early_found = np.mean(samples[0.25] > early)
assert abs(early_found - early_exact) < 4 * np.sqrt(early_exact * (1 - early_exact) / NUMBER)

# Start against the force: energy falls below threshold and rises again
start_par, start_perp = -1.1 * K_OMEGA, 0.3 * K_OMEGA
reverse_rate = path_rate(times, start_par, start_perp)
for fraction in (1.0, 0.25):
    flight, _ = null_flights(start_par, start_perp, fraction * BOUND, NUMBER)
    hazard = integrated(np.minimum(reverse_rate, fraction * BOUND))
    assert distribution_distance(flight, hazard) < KS_LIMIT


# --- Many flights ---
def thermal_start(number, temperature):
    k = rng.normal(0, np.sqrt(MASS * KB * temperature), (3, number))
    return k[0], np.hypot(k[1], k[2])


def null_ensemble(par, perp, duration, total_rate, occ):
    """Advance all electrons; return time-averaged velocity and energy of each."""
    par, perp = par.copy(), perp.copy()
    left = np.full(par.size, duration)
    path, energy_time = np.zeros(par.size), np.zeros(par.size)
    active = np.arange(par.size)
    while active.size:
        free = rng.exponential(1 / total_rate, active.size)
        candidate = free < left[active]
        step = np.minimum(free, left[active])
        p, q = par[active], perp[active]
        path[active] += (p * step + FORCE * step**2 / 2) / MASS
        energy_time[active] += ((p**2 + q**2) * step + p * FORCE * step**2
                                + FORCE**2 * step**3 / 3) / (2 * MASS)
        p = p + FORCE * step
        par[active] = p
        left[active] -= step
        rate = total_polar((p**2 + q**2) / (2 * MASS), occ)
        real = candidate & (rng.random(active.size) < rate / total_rate)
        hit = active[real]
        par[hit], perp[hit] = scatter(p[real], q[real], occ, rng)
        active = active[candidate]
    return par, perp, path / duration, energy_time / duration


def summary(velocity, energy):
    root = np.sqrt(velocity.size)
    return (velocity.mean(), velocity.std() / root, energy.mean(), energy.std() / root)


PICOSECOND = 1000 / TIME_FS


def null_run(fraction, temperature=TEMPERATURE, number=20000):
    occ = occupation(temperature)
    total_rate = fraction * proved_bound(occ)
    par, perp = thermal_start(number, temperature)
    par, perp, _, _ = null_ensemble(par, perp, PICOSECOND, total_rate, occ)
    par, perp, v, e = null_ensemble(par, perp, PICOSECOND, total_rate, occ)
    hot = np.mean((par**2 + perp**2) / (2 * MASS) > 1 / HARTREE_EV)
    return summary(v, e) + (hot,)


def time_step_run(cap, number=8000, steps_per_ps=2000):
    """Independent simulation: short steps, rate explicitly limited to cap."""
    par, perp = thermal_start(number, TEMPERATURE)
    dt = PICOSECOND / steps_per_ps
    v, e = np.zeros(number), np.zeros(number)
    for step in range(2 * steps_per_ps):
        par += FORCE * dt / 2
        rate = np.minimum(total_polar((par**2 + perp**2) / (2 * MASS), OCC), cap)
        hit = np.flatnonzero(rng.random(number) < -np.expm1(-rate * dt))
        if hit.size:
            par[hit], perp[hit] = scatter(par[hit], perp[hit], OCC, rng)
        par += FORCE * dt / 2
        if step >= steps_per_ps:
            v += par / MASS
            e += (par**2 + perp**2) / (2 * MASS)
    return summary(v / steps_per_ps, e / steps_per_ps)


runs = {fraction: null_run(fraction) for fraction in (2.0, 1.0, 0.5, 0.25)}
stepped = {1.0: time_step_run(np.inf), 0.25: time_step_run(0.25 * BOUND)}
for item in (0, 2):
    error = np.hypot(runs[1.0][item + 1], runs[2.0][item + 1])
    assert abs(runs[1.0][item] - runs[2.0][item]) < 4 * error
    for fraction in stepped:
        error = np.hypot(runs[fraction][item + 1], stepped[fraction][item + 1])
        # one percent allows for at most one collision per finite time step
        allowed = 4 * error + 0.01 * abs(runs[fraction][item])
        assert abs(runs[fraction][item] - stepped[fraction][item]) < allowed
assert runs[0.25][2] - runs[1.0][2] > 10 * np.hypot(runs[0.25][3], runs[1.0][3])

# --- Size of neglected effects (rough material inputs) ---
USE_TEMPERATURE, DEFORMATION_EV, ELASTIC_GPA, PHONON_LIFE_PS = 425.0, 8.0, 260.0, 2.0
warm = null_run(1.0, USE_TEMPERATURE)
density = DOPING_CM3 * 1e6 * BOHR_M**3
elastic = ELASTIC_GPA * 1e9 * BOHR_M**3 / HARTREE_J
thermal = KB * TEMPERATURE


def acoustic(energy):
    return ((DEFORMATION_EV / HARTREE_EV) ** 2 * MASS**1.5 * np.sqrt(2 * energy)
            * thermal / (np.pi * elastic))


base_mean = mean_flight(true_rate)
acoustic_mean = mean_flight(true_rate + acoustic((FORCE * times) ** 2 / (2 * MASS)))
warm_mean = mean_flight(path_rate(times, occ=occupation(USE_TEMPERATURE)))
heavy_mean = mean_flight(path_rate(times, mass=1.1 * MASS))
emission_balance = FORCE * runs[1.0][0] / OMEGA
mode_density = K_OMEGA**3 / (6 * np.pi**2)
extra_occ = density * emission_balance * PHONON_LIFE_PS * PICOSECOND / mode_density
hot_mean = mean_flight(path_rate(times, occ=OCC + extra_occ))
k_half = K_OMEGA / np.sqrt(2)
screen2 = 4 * np.pi * density / (EPS_STATIC * thermal)
b = 4 * k_half**2 / screen2
transport_area = (2 * np.pi * MASS**2 / (EPS_STATIC**2 * k_half**4)
                  * (np.log1p(b) - b / (1 + b)))
impurity = density * transport_area * k_half / MASS
nonparabolic = (1 - MASS) ** 2 / GAP_EV
band_states = 2 * (MASS * thermal / (2 * np.pi)) ** 1.5
plasmon = np.sqrt(4 * np.pi * density / (MASS * EPS_INF)) * HARTREE_EV
tunnel = (np.pi * np.sqrt(MASS / 2) * (GAP_EV / HARTREE_EV) ** 1.5
          / (2 * np.sqrt(2) * FORCE))

# --- Report ---
print(f"mass {MASS:.2f} m_e; eps_inf {EPS_INF:.2f}; eps_static {EPS_STATIC:.1f}")
print(f"phonon {OMEGA_EV:.3f} eV; T {TEMPERATURE:.0f} K; field {FIELD:.3f} MV/cm")
print(f"coupling alpha {KAPPA*np.sqrt(MASS/(2*OMEGA)):.4f}; occupation {OCC:.5f}")
print(f"u* {U_STAR:.5f}; 1/sinh(u*) {1/np.sinh(U_STAR):.5f}")
print(f"rate scale 2 alpha omega {2*KAPPA*np.sqrt(MASS*OMEGA/2)*PER_PS:.2f} 1/ps")
print(f"proved bound {BOUND*PER_PS:.2f} 1/ps; scanned maximum {scan_rate.max()*PER_PS:.2f} 1/ps")
print(f"energy of maximum {scan[scan_rate.argmax()]*HARTREE_EV:.3f} eV")
print(f"rate at zero energy {total_polar(0.0, OCC)*PER_PS:.3f} 1/ps")
print(f"threshold from rest: {threshold_time*TIME_FS:.2f} fs, {OMEGA/FORCE*BOHR_M*1e9:.2f} nm")
print(f"flights per single-flight test {NUMBER}")
print("G/bound | mean exact fs | mean MC fs | candidates | true hazard")
for row in flight_rows:
    print("{:.2f} | {:.2f} | {:.2f} | {:.3f} | {:.4f}".format(*row))
print(f"mean flight, true rate: {base_mean:.1f} atomic units of time")
print("t fs | S exact | S MC | S exact G=0.25 | S MC G=0.25")
for t_fs in (80, 100, 120, 140, 160):
    t = t_fs / TIME_FS
    values = [np.exp(-np.interp(t, times, true_hazard)), np.mean(samples[1.0] > t),
              np.exp(-np.interp(t, times, capped_hazards[0.25])),
              np.mean(samples[0.25] > t)]
    print(f"{t_fs} | " + " | ".join(f"{value:.4f}" for value in values))
print("window 1-2 ps: G/bound | v 1e7 cm/s +- | E eV +- | part above 1 eV")
for fraction, r in runs.items():
    print(f"{fraction:.2f} | {r[0]*VELOCITY_CMS/1e7:.3f} {r[1]*VELOCITY_CMS/1e7:.3f}"
          f" | {r[2]*HARTREE_EV:.4f} {r[3]*HARTREE_EV:.4f} | {r[4]:.5f}")
for fraction, r in stepped.items():
    print(f"time-step check, cap {fraction:.2f}: v {r[0]*VELOCITY_CMS/1e7:.3f} 1e7 cm/s,"
          f" E {r[2]*HARTREE_EV:.4f} eV")
print(f"bias at G=0.25: v {100*(runs[0.25][0]/runs[1.0][0]-1):.1f} %,"
      f" E {100*(runs[0.25][2]/runs[1.0][2]-1):.1f} %")
print("NEGLECTED EFFECTS, rough sizes")
print(f"acoustic inputs: {DEFORMATION_EV:.1f} eV, {ELASTIC_GPA:.0f} GPa")
print(f"acoustic: mean flight {100*(acoustic_mean/base_mean-1):.1f} %")
print(f"at {USE_TEMPERATURE:.0f} K: mean flight {100*(warm_mean/base_mean-1):.1f} %,"
      f" v {100*(warm[0]/runs[1.0][0]-1):.1f} %")
print(f"mass +10 %: mean flight {100*(heavy_mean/base_mean-1):.1f} %")
print(f"doping {DOPING_CM3:.1e} cm^-3; phonon lifetime {PHONON_LIFE_PS:.1f} ps")
print(f"hot phonons: added occupation {extra_occ:.4f}, flight {100*(hot_mean/base_mean-1):.1f} %")
print(f"impurity momentum rate at half phonon energy {impurity*PER_PS:.3f} 1/ps")
print(f"non-parabolicity {nonparabolic:.3f} 1/eV; velocity at threshold"
      f" {100*(1/np.sqrt(1+4*nonparabolic*OMEGA_EV)-1):.1f} % at equal k")
print(f"collision broadening hbar*Gamma_max {scan_rate.max()*HARTREE_EV:.4f} eV")
print(f"degeneracy: density/band states {density/band_states:.4f}")
print(f"plasmon energy {plasmon:.4f} eV")
print(f"gap {GAP_EV:.1f} eV; interband tunnelling exponent {tunnel:.0f}")
print("checks complete")
```

It prints:

```
mass 0.20 m_e; eps_inf 5.35; eps_static 8.9
phonon 0.092 eV; T 300 K; field 0.050 MV/cm
coupling alpha 0.4055; occupation 0.02931
u* 1.19968; 1/sinh(u*) 0.66274
rate scale 2 alpha omega 113.35 1/ps
proved bound 80.65 1/ps; scanned maximum 79.81 1/ps
energy of maximum 0.297 eV
rate at zero energy 3.322 1/ps
threshold from rest: 91.48 fs, 18.40 nm
flights per single-flight test 100000
G/bound | mean exact fs | mean MC fs | candidates | true hazard
2.00 | 93.54 | 93.45 | 15.063 | 1.0009
1.00 | 93.54 | 93.51 | 7.541 | 0.9975
0.50 | 98.84 | 99.13 | 3.995 | 1.4009
0.25 | 116.47 | 116.35 | 2.344 | 2.7115
mean flight, true rate: 3867.0 atomic units of time
t fs | S exact | S MC | S exact G=0.25 | S MC G=0.25
80 | 0.7739 | 0.7738 | 0.7739 | 0.7710
100 | 0.5573 | 0.5581 | 0.6337 | 0.6293
120 | 0.1600 | 0.1578 | 0.4234 | 0.4232
140 | 0.0355 | 0.0352 | 0.2829 | 0.2827
160 | 0.0073 | 0.0075 | 0.1890 | 0.1900
window 1-2 ps: G/bound | v 1e7 cm/s +- | E eV +- | part above 1 eV
2.00 | 2.175 0.003 | 0.0724 0.0001 | 0.00000
1.00 | 2.168 0.003 | 0.0723 0.0001 | 0.00000
0.50 | 2.703 0.009 | 0.1634 0.0022 | 0.02370
0.25 | 8.709 0.057 | 2.7414 0.0209 | 0.68400
time-step check, cap 1.00: v 2.168 1e7 cm/s, E 0.0726 eV
time-step check, cap 0.25: v 8.577 1e7 cm/s, E 2.6934 eV
bias at G=0.25: v 301.8 %, E 3692.6 %
NEGLECTED EFFECTS, rough sizes
acoustic inputs: 8.0 eV, 260 GPa
acoustic: mean flight -1.9 %
at 425 K: mean flight -27.8 %, v -18.3 %
mass +10 %: mean flight 2.1 %
doping 1.0e+16 cm^-3; phonon lifetime 2.0 ps
hot phonons: added occupation 0.0416, flight -20.9 %
impurity momentum rate at half phonon energy 0.338 1/ps
non-parabolicity 0.188 1/eV; velocity at threshold -3.3 % at equal k
collision broadening hbar*Gamma_max 0.0525 eV
degeneracy: density/band states 0.0045
plasmon energy 0.0036 eV
gap 3.4 eV; interband tunnelling exponent 1595
checks complete
```
